# Why barium titanate ceramics have a permittivity maximum near micrometre grain size

**Why does the permittivity of a BaTiO\(_3\) ceramic first rise and then fall as its grains are made smaller, with a maximum near one micrometre?**

Tetragonal grains split into lamellae separated by 90-degree walls. A field moves these walls and so changes the polarization. Smaller grains have narrower lamellae and more wall area per volume, which raises the response. But the walls are held where they meet the grain boundary, and in a small grain this hold reaches the whole wall. The walls are still present but hardly move. In the model below, this competition gives a maximum. It is moderate if the mean shear caused by wall motion can be accommodated by the surroundings, and almost flat if not. Pinning is one possible mechanism: a poorly polarizable layer at the grain boundaries can also lower the permittivity of small grains.

**Why the width follows a square root**

Let the walls be normal to \(x\), with domain polarizations \((P_s/\sqrt2)(\hat x\pm\hat y)\). The jump across a wall is \(D=\sqrt2P_s\) along \(y\). With tetragonal strain \(s=c/a-1\), the domains have shear strains \(e_{xy}=\pm s/2\) about their mean, realized by displacements \(u_y\) of slope \(\pm s\) along \(x\).

A grain face normal to \(y\) or \(z\) therefore carries a triangular misfit of period \(2w\), where \(w\) is the domain width. Its Fourier amplitudes are \(b_m=4sw/(\pi^2m^2)\) at \(q_m=\pi m/w\), for odd \(m\).

On a \(z\) face the misfit is a slip. Each side takes half, with displacement \(\tfrac12b\cos(qx)e^{-q|z|}\), which satisfies Laplace's equation. For shear modulus \(\mu\) the traction amplitude is \(\mu qb/2\), and the energy per area is \(\mu qb^2/8\).

On a \(y\) face the misfit is normal to the face. At depth \(h\), take the plane-strain stress function \(\phi=A(1+qh)e^{-qh}\cos qx\), which has no shear traction at \(h=0\). Its normal traction has amplitude \(q^2A\). Integrating the normal strain over depth gives the surface displacement

\[
\frac{Aq^2}{2\mu}\int_0^\infty(1-2\nu+qh)e^{-qh}\,dh=\frac{(1-\nu)qA}{\mu}.
\]

Setting this equal to \(b/2\) gives the traction \(\mu qb/[2(1-\nu)]\). The energy is the slip result divided by \(1-\nu\), where \(\nu\) is Poisson's ratio. Summing the slip energies,

\[
\sum_{m\,\rm odd}\frac{\mu q_mb_m^2}{8}
=\frac{2\mu s^2w}{\pi^3}\sum_{m\,\rm odd}\frac1{m^3}
=C\mu s^2w,\qquad C=\frac{7\zeta(3)}{4\pi^3}.
\]

Consider a cube of edge \(g\gg w\), with neighbours whose patterns are uncorrelated. It has two faces of each kind. The alternating \(P_y=\pm P_s/\sqrt2\) also puts bound charge on the \(y\) faces, which is taken here as screened. Without screening, its amplitudes \(4P_s/(\sqrt2\pi m)\) would each cost their square divided by \(8\varepsilon_0\varepsilon_iq_m\) per area, where \(\varepsilon_i\) is the intrinsic relative permittivity. The sum is \(CP_s^2w/(2\varepsilon_0\varepsilon_i)\). For the parameters below this would add about 17% to the elastic term and narrow the domains by about 8%. With wall energy \(\sigma\), the remaining width-dependent energy per volume is

\[
\frac{\sigma}{w}+\frac{2C\mu s^2}{g}\left(1+\frac1{1-\nu}\right)w.
\]

Setting its derivative with respect to \(w\) to zero gives

\[
w=\sqrt{w_0g},\qquad
w_0=\frac{\sigma}{2C\mu s^2[1+1/(1-\nu)]}.
\]

**What a free wall contributes**

If a wall advances by \(u\), it adds a dipole moment \(Du\) per wall area. A field \(E\) along \(y\) therefore exerts the pressure \(DE\). Neighbouring walls have opposite jumps and move in opposite directions, so their contributions add: \(\delta P=Du/w\). Let defects within the grain supply a restoring stiffness \(k\) per wall area, independent of grain size. Then \(ku=DE\), and the susceptibility along \(y\) is \(D^2/(\varepsilon_0wk)\), proportional to \(g^{-1/2}\). Refinement alone gives a rise towards small grains but no maximum.

**What pinning costs**

A wall held at the grain boundary must bow. For a displacement of wave number \(q\) along \(y\), there are three costs besides \(k\). Wall tension adds \(\sigma q^2\).

Bowing also makes bound charge of amplitude \(Dqu\). Unlike the static charge on the grain faces, it is taken as unscreened, which assumes that the field alternates too fast for free charge to follow. In a medium of intrinsic permittivity \(\varepsilon_0\varepsilon_i\), taken as isotropic, one such sheet has the potential \(Du\,e^{-q|x|}/(2\varepsilon_0\varepsilon_i)\). All walls carry charge in phase, since both jump and displacement alternate. With \(X=qw/2\), summing \(e^{-q|j|w}\) over all integers \(j\) gives \(\coth X\). The restoring pressure is \(Dq\) times the potential, so the stiffness is \(D^2q\coth X/(2\varepsilon_0\varepsilon_i)\).

Finally, the swept layer changes its shear \(e_{xy}\) by \(s\), equivalent to a slip \(\beta=2su\). Use the stress function \(Bxe^{-q|x|}\sin qy\). At the sheet its normal traction vanishes and its shear traction has amplitude \(qB\). On the side \(x=0^+\), the strain is \(e_{yy}=-(1-\nu)qB\sin(qy)/\mu\), which integrates to \(u_y=(1-\nu)B\cos(qy)/\mu\). The other side has the opposite displacement, so \(\beta=2(1-\nu)B/\mu\). The restoring traction at distance \(|x|\) is thus

\[
\frac{\mu q\beta}{2(1-\nu)}(1-q|x|)e^{-q|x|}.
\]

Summation over the walls gives \(\coth X-X/\sinh^2X\), because \(\sum_{j\ge1}jr^j=r/(1-r)^2\). The pressure on a wall is \(2s\) times the traction. Altogether,

\[
K(q)=k+\sigma q^2+\frac{D^2q\coth X}{2\varepsilon_0\varepsilon_i}
+\frac{2\mu s^2q}{1-\nu}\left(\coth X-\frac{X}{\sinh^2X}\right).
\]

Now repeat the pinned boundaries at spacing \(g\) along \(y\), with aligned grains. This is a simplification, since the width was derived for neighbours with uncorrelated patterns. The allowed wave numbers are \(q_n=2\pi n/g\). At each boundary, require zero displacement averaged with a Gaussian weight of standard deviation \(a\), set equal to the wall thickness. Its Fourier factor is \(\rho_n=e^{-q_n^2a^2/2}\).

Minimize the energy with a multiplier \(\lambda\) for this constraint. The mean displacement \(u_0\) and the other components obey

\[
ku_0=DE-\lambda,\qquad K(q_n)u_n=-\lambda\rho_n\quad(n\ne0).
\]

The constraint \(u_0+\sum_{n\ne0}\rho_nu_n=0\) then gives \(u_0=\lambda/\kappa\), with

\[
\frac1\kappa=\sum_{n\ne0}\frac{e^{-q_n^2a^2}}{K(q_n)}.
\]

Substituting \(\lambda=\kappa u_0\) into the first relation yields \((k+\kappa)u_0=DE\). Pinning acts as an added stiffness:

\[
\boxed{\chi=\frac{D^2}{\varepsilon_0w(k+\kappa)}}.
\]

Here \(E\) is the mean field. The mean displacement has no added charge cost in \(K\), and its elastic cost is absent because free mean shear has been assumed.

**Where the maximum lies**

Define \(p=-d\ln\kappa/d\ln g\). Since \(w\propto g^{1/2}\), a stationary point of \(w(k+\kappa)\) requires

\[
\frac12-\frac{p\kappa}{k+\kappa}=0
\quad\Longrightarrow\quad
\frac{\kappa}{k}=\frac1{2p-1},\qquad p>\frac12.
\]

The modes in the sum become denser in proportion to \(g\). If the resulting integral varied slowly, \(\kappa\) would go as \(1/g\), and the peak would lie at \(\kappa=k\), with half the free response lost. In large grains \(\kappa\ll k\) and \(\chi\propto g^{-1/2}\). In small grains \(\kappa\gg k\), and the local power is \(\chi\propto g^{p-1/2}\).

Loss of walls for lack of room is a different process. A grain has about \(g/w-1\) walls, so the wall area per volume is \((1-w/g)/w\). With \(v=\sqrt{w_0/g}\), this equals \(v(1-v)/w_0\), which peaks at \(v=1/2\), or \(g=4w_0\). For the parameters below this is 27 nm. Near a micrometre, the loss in this model is therefore mainly of mobility, not of walls. The numbers below use \(1/w\) for the wall area; multiplying \(\chi\) by \(1-w/g\) would move the peak from 0.93 to 1.05 µm.

**From one grain to the ceramic**

A grain has permittivity \(\varepsilon_i+\chi\) along \(y\) and \(\varepsilon_i\) along the other two axes. Treat randomly oriented grains as spheres in a medium of the unknown permittivity \(\varepsilon\). A sphere's induced dipole along an axis of permittivity \(\varepsilon_j\) is proportional to \((\varepsilon_j-\varepsilon)/(\varepsilon_j+2\varepsilon)\). Requiring the mean dipole to vanish gives

\[
\frac{\varepsilon_i+\chi-\varepsilon}{\varepsilon_i+\chi+2\varepsilon}
+2\frac{\varepsilon_i-\varepsilon}{\varepsilon_i+2\varepsilon}=0.
\]

Clearing denominators leaves \(2\varepsilon^2-\varepsilon_i\varepsilon-\varepsilon_i(\varepsilon_i+\chi)=0\), whose positive root is

\[
\varepsilon=\frac{\varepsilon_i+\sqrt{\varepsilon_i^2+8\varepsilon_i(\varepsilon_i+\chi)}}4.
\]

This increases with \(\chi\). With \(\varepsilon_i\) held fixed, averaging lowers the contrast but does not move the peak.

**The numbers**

Take rough room-temperature values: \(P_s=26\ \mu\mathrm{C/cm^2}\), \(s=1\%\), \(\mu=45\) GPa, \(\nu=0.30\), \(\sigma=10\ \mathrm{mJ/m^2}\), \(a=5\) nm and \(\varepsilon_i=2000\). The stiffness \(k=2\times10^{13}\ \mathrm{N/m^3}\) is a model choice. These give \(w_0=6.74\) nm and a peak at **\(g=0.93\ \mu\mathrm m\), or 930 nm**. There \(w=79.3\) nm, \(\kappa=1.505\times10^{13}\ \mathrm{N/m^3}\) and \(p=1.164\). The condition gives \(\kappa/k=1/(2.328-1)=0.753\), as found at the numerical maximum. In SI units,

\[
\chi=\frac{0.3677^2}{(8.854\times10^{-12})(79.3\times10^{-9})(3.505\times10^{13})}\approx5500,
\]

\[
\varepsilon\approx\frac{2000+\sqrt{2000^2+8(2000)(7495)}}4\approx3280.
\]

The two influences can be read separately. From 10 µm down to the peak, \(w\) falls from 259.7 to 79.3 nm, so \(1/w\), the wall area per volume when \(w\ll g\), rises 3.3-fold. The share of free response kept falls from 94.7% to 57.1%, and \(\chi\) roughly doubles, from 2783 to 5495. From the peak to 0.1 µm, \(1/w\) rises another threefold (the area \((1-w/g)/w\) about 2.5-fold), but the share kept drops to 6.1%, and \(\chi\) falls to 1794. That last grain is less than four domains across, so the approximation \(w\ll g\) is poor there.

As a control, \(w\) was held at 79.3 nm while \(g\) ran from 0.05 to 20 µm. The computed \(\chi\) then rose throughout: without refinement there was no maximum. With wall tension as the sole bowing cost, the peak moved to 0.17 µm. For the chosen \(k\), bound charge and elastic misfit together bring it near a micrometre.

**When shear is not accommodated**

Wall motion changes a grain's mean shear by \(e=su/w\). Surroundings that resist this store energy. For a spherical grain in a medium of equal elasticity, that energy is an average over wave directions \(\hat m\). The strain component perpendicular to \(\hat m\), written \(e_\parallel\), cannot relax and costs \(\mu[e_\parallel{:}e_\parallel+\nu(\operatorname{tr}e_\parallel)^2/(1-\nu)]\). For a pure shear, the directional average is

\[
\mu e^2\left[\frac{14}{15}+\frac{4\nu}{15(1-\nu)}\right]\approx1.05\,\mu e^2.
\]

Multiplying by \(w\) to obtain energy per wall area, and equating it to \(\tfrac12K_cu^2\), gives \(K_c\approx2.10\,\mu s^2/w\). Since \(wK_c\) is independent of \(g\), clamping adds a constant to \(1/\chi\). It leaves the peak position unchanged but flattens the peak. Full clamping lowers \(\chi\) there from 5495 to 1251 and \(\varepsilon\) to 2371; one tenth of it gives \(\varepsilon=3021\).

Complementary bands offer one way to relieve the shear. If a neighbouring band has both polarizations reversed, the field favours the other strain variant there. The polarization changes add while the shears cancel. How completely this happens in grains near a micrometre is an assumption here.

**Beside real ceramics**

Fine-grained BaTiO\(_3\) ceramics can reach a permittivity of roughly 5000 near 1 µm, with a stronger size contrast than this model gives. The stiffness \(k\) is not known independently: halving or doubling it puts the peak at 1.59 or 0.56 µm. The model thus shows one way in which a maximum can occur. Its place depends on the chosen \(k\), and also on the wall thickness (1 to 10 nm gives 0.69 to 1.12 µm) and on \(\varepsilon_i\), so it is not predicted. The isotropic \(\varepsilon_i\) is a strong simplification: a tetragonal domain has \(\varepsilon_a\gg\varepsilon_c\), and a stack of 90-degree lamellae has at long wavelength the harmonic mean \(2\varepsilon_a\varepsilon_c/(\varepsilon_a+\varepsilon_c)\) along \(y\), about 300 for \(\varepsilon_a\approx4000\) and \(\varepsilon_c\approx160\). Treating the stack as a uniform anisotropic medium with these values puts the peak near 1.9 µm. Nor does the model show that pinning is the main cause in real ceramics: freely moving walls with a 2 nm boundary layer of permittivity 50 would also give a maximum, at 0.89 µm. Real walls may also be pinned at their side edges; an added-stiffness estimate moves the peak to 1.59 µm, and solving with all four edges held gives 1.65 µm. A 1 nm boundary layer of permittivity 100 moves it to 1.21 µm. A trial for warmer use, with \(P_s\) reduced by 10% and \(s\) by 19% but the other parameters fixed, gives 0.74 µm. The linear response used here applies only to weak drive, well below the coercive field, which is typically a few kV/cm. At 0.01 MV/cm, or 10 kV/cm, the formula gives a wall shift of 13% of the domain width, but it no longer applies there because domains can switch irreversibly. Size-dependent tetragonality, internal stress acting on \(\varepsilon_i\), and phase coexistence are left out and may change both height and position. Further values are in the numerical output.

## Computed results

```
Spontaneous polarization: 26.0 uC/cm2
Polarization jump: 36.77 uC/cm2
Tetragonal strain: 1.00 %
Shear modulus: 45.0 GPa; Poisson ratio: 0.30
Wall energy: 10.0 mJ/m2
Wall thickness: 5.0 nm
Bulk wall stiffness k: 2.00e+13 N/m3
Intrinsic relative permittivity: 2000
Face-energy coefficient C: 0.06784
Domain length w0: 6.74 nm
Peak grain size: 0.932 um = 932 nm
Domain width at peak: 79.3 nm
Domains across grain at peak: 11.76
Pinning stiffness at peak: 1.505e+13 N/m3
Pinning exponent p at peak: 1.164
kappa/k at peak: 0.753; from exponent: 0.753
Wall response kept at peak: 57.1 %
Wall susceptibility at peak: 5495
Relative permittivity at peak: 3283
g (um), w (nm), kappa/k, response kept (%), chi, permittivity:
0.1, 26.0, 15.391, 6.1, 1794, 2511
0.3, 45.0, 3.036, 24.8, 4205, 3041
1.0, 82.1, 0.693, 59.1, 5490, 3282
3.0, 142.2, 0.203, 83.2, 4464, 3091
10.0, 259.7, 0.056, 94.7, 2783, 2744
Pinned wall, real-space mean/free displacement: 0.486793
Pinned wall, formula mean/free displacement: 0.486793
Peak if walls only run out of room: 27.0 nm
Peak with wall tension alone: 0.168 um
k = 1.0e+13 N/m3: peak 1.592 um, permittivity 3745
k = 4.0e+13 N/m3: peak 0.564 um, permittivity 2918
Side edges pinned, added-stiffness estimate: 1.593 um, permittivity 3033
10% shear clamping: chi 4103, permittivity 3021
Full shear clamping: chi 1251, permittivity 2371
Log grain-size spread 0.4: median at peak 0.961 um
Boundary layer: 1.0 nm, relative permittivity 100
With boundary layer: peak 1.208 um, permittivity 3185
Warm trial: polarization 23.4 uC/cm2, strain 0.81 %, peak 0.743 um
Drive 0.010 MV/cm: wall shift 10.49 nm, 13.2 % of domain width
```
